Punch-through breakdown and the optimum drift region: limits and scaling

A vertical Schottky diode must block a voltage V in reverse and have a low resistance in forward conduction. The drift layer serves both purposes, and its thickness and doping set the trade. With a fixed critical field, the best uniform layer is a punch-through layer of thickness 3V/(2Fc). A graded layer of the same thickness has a resistance lower by a factor 8/9.

1. Model and conventions

The drift layer is n-type and extends from the Schottky contact at x = 0 to a heavily doped substrate at x = w. All quantities depend on x alone. We use these symbols:

F(x): magnitude of the electric field
N: donor density, fully ionised
ε: static permittivity for a field along x
μ: electron mobility along x, independent of N
q: elementary charge
V: total potential drop across the layer at breakdown, equal to the applied reverse bias plus the built-in potential
R: specific resistance (resistance times area) of the neutral layer in forward conduction

Four premises close the model.
- In reverse, the depleted region contains only the donor charge, so dF/dx = −qN/ε.
- The substrate ends the field without taking up any voltage.
- Avalanche breakdown occurs when the contact field F(0) reaches a critical value Fc, which is the same for all layers. Section 7 relaxes this premise.
- The forward current is ohmic, so R is the integral of dx/(qμN) over the layer.

2. Dimensional analysis

Suppose the layer has been optimised, so that w and N are no longer free. Then R can depend on V, Fc, ε and μ alone. Take voltage, length, time and charge as base dimensions and write R ∝ V^a Fc^b ε^c μ^d.

charge: c = −1
time: −d = 1
length: −b − c + 2d = 2
voltage: a + b − c − d = 1

The solution is unique: a = 2, b = −3, c = −1, d = −1. Hence

R = C·R0, with R0 = V²/(εμFc³),

where C is a pure number that depends on the type of design. The same reasoning gives the natural thickness V/Fc and the natural doping εFc²/(qV). We therefore use

u = wFc/V and n = qNV/(εFc²).

The scaling rules follow for any design with fixed u and n:
- Doubling V doubles w, halves N and multiplies R by 4.
- Doubling Fc halves w, multiplies N by 4 and divides R by 8.
- Doubling ε doubles N and halves R, with w unchanged.
- Doubling μ halves R, with w and N unchanged.

The product qNw scales as εFc. The donor dose per area is thus independent of the voltage rating.

3. Breakdown voltage of a given uniform layer

In a thick layer the field falls linearly from Fc to zero over the breakdown width

Wm = εFc/(qN),

and the area of the field triangle is VB = FcWm/2 = εFc²/(2qN). This is the non-punch-through case, w ≥ Wm.

If w < Wm, the field still has a finite value at the substrate. The area is now a trapezoid:

VPT = Fc·w − qNw²/(2ε) = Fc·w·(1 − η/2), with η = w/Wm.

Dividing by VB gives

VPT/VB = η(2 − η), for η ≤ 1.

Limits at fixed N, with w varied:
- Thin layer, η → 0: V → Fc·w. The leading relative correction is −η/2.
- Just below full width, η → 1: V/VB = 1 − (1 − η)². The loss is of second order in the missing thickness.
- Thick layer, η ≥ 1: V = VB, independent of w.

The thin-layer line Fc·w meets the level VB at η = 1/2, where the full expression gives 3/4 of VB. The change of regime itself is at η = 1.

Limits at fixed w, with N varied: the crossover doping is N* = εFc/(qw), and η = N/N*.
- Light doping, N < N*: V = Fc·w·(1 − N/(2N*)).
- Heavy doping, N > N*: V = Fc·w·N*/(2N).

At N = N* both forms give Fc·w/2 and the same slope, so the crossover has no kink.

4. Best uniform layer for a given voltage

Now V is prescribed and w is free. The highest doping that still blocks V gives the lowest R. For 1 < u ≤ 2, solving the trapezoid formula for N yields

n = 2(u − 1)/u²,
R/R0 = u/n = u³/(2(u − 1)).

For u ≥ 2 the layer is not punched through. The doping stays at n = 1/2, and the added thickness is plain series resistance: R/R0 = 2u.

The logarithmic derivative of the punch-through branch is

3/u − 1/(u − 1) = (2u − 3)/(u(u − 1)).

It is negative below u = 3/2 and positive above. The branch u ≥ 2 rises as well, so the minimum over all uniform layers lies at u = 3/2:

w = 3V/(2Fc), qN = (4/9)·εFc²/V, R = 27V²/(8εμFc³).

Since η = nu, this design has η = 2/3. The field at the substrate is Fc/3.

Limits of the thickness:
- Thinnest layer, u = 1 + δ with δ → 0: R/R0 = 1/(2δ) + 3/2 + 3δ/2 + δ²/2. The resistance diverges because the permitted doping tends to zero.
- Near the optimum, u = (3/2)(1 + δ): R/Rmin = (1 + δ)³/(1 + 3δ) = 1 + 3δ² + terms of order δ³.
- Just below the punch-through limit, u = 2 − δ: R/R0 = 4 − 2δ + δ² + terms of order δ³.
- Thick layer, u ≥ 2: R/R0 = 2u, linear in w.

At u = 2 we recover the classic non-punch-through result R = 4V²/(εμFc³). Thinning the layer from there lowers R at first order.

The optimum is flat but asymmetric. A layer 1/10 thicker than the optimum, with its doping readjusted to block V, costs 2.4 % in R. A layer 1/10 thinner costs 4.1 %.

5. Sensitivity of a finished layer

Once a layer is grown, w and N are fixed and errors appear in V. From V = Fc·w − qNw²/(2ε), the relative change of V per small relative change of each parameter is

for Fc: 1/(1 − η/2)
for w: (1 − η)/(1 − η/2)
for N: −(η/2)/(1 − η/2)

The values in the three characteristic cases are:

η → 0 (nearly undoped): Fc 1, w 1, N 0
η = 2/3 (best uniform layer): Fc 3/2, w 1/2, N −1/2
η = 1 (punch-through limit): Fc 2, w 0, N −1

Punch-through thus exchanges sensitivity to doping for sensitivity to thickness. At the optimum the two are equal in size.

6. Optimum graded profile

Let N depend on x. It helps to use the field as the independent variable. Define s(F) = −dx/dF = ε/(qN), and let F1 be the field at the substrate. Then, with integrals from F1 to Fc,

V = ∫ F s dF,
R = (1/(εμ)) ∫ s² dF.

The Cauchy–Schwarz inequality gives

V² ≤ ∫ F² dF · ∫ s² dF = ((Fc³ − F1³)/3)·εμR.

Therefore R ≥ 3V²/(εμ(Fc³ − F1³)), with equality when s is proportional to F. The bound is lowest for F1 = 0:

R = 3V²/(εμFc³).

Integrating s = 3VF/Fc³ gives the profile

F(x) = Fc·√(1 − x/w), w = 3V/(2Fc),
N(x) = N(0)/√(1 − x/w), N(0) = εFc²/(3qV).

The doping is lowest at the contact and rises towards the substrate. It diverges at x = w, but its integral stays finite at εFc/q.

A finite doping ratio removes the divergence. Keep s proportional to F, but stop the layer at F1 > 0. Since N is proportional to 1/F, the ratio of end doping to contact doping is ρ = Fc/F1, and

R = 3R0/(1 − ρ⁻³),
w = (3V/(2Fc))·(1 − ρ⁻²)/(1 − ρ⁻³).

Limits of the doping ratio:
- Large ρ: the leading relative penalty in R is ρ⁻³. For ρ = 10 the full penalty is 0.10 %.
- ρ → 1: the thickness tends to V/Fc and R diverges, as for the thinnest uniform layer.
- Crossover: this family matches the best uniform layer when 1 − ρ⁻³ = 8/9, that is, when ρ equals the cube root of nine, 2.08. Grading of this form pays above that ratio.

7. Critical field that depends on doping

Let the critical field follow the model law Fc = F0·(N/N0)^p, with constants F0 and N0 and 0 ≤ p < 1/2. For a uniform layer with η ≤ 1,

V = (εFc²/(qN))·(η − η²/2),
R = εFcη/(q²μN²).

At fixed V the first line makes N^(1−2p) proportional to η − η²/2. Inserting this in the second gives

R ∝ η·(η − η²/2)^(−m), with m = (2 − p)/(1 − 2p).

Setting the derivative to zero gives 1 − η/2 = m(1 − η), and hence

η = 2(1 + p)/3, w = 3V/((2 − p)Fc),

where Fc is taken at the doping of the layer. At fixed η the resistance scales as R ∝ V^m.

Limits of the exponent:
- Small p: m = 2 + 3p + terms of order p². The resistance rises faster than V².
- p → 1/2: η → 1, so the optimum moves to the punch-through limit.

For an assumed p = 0.1, the optimum lies at η = 0.733 and the voltage exponent is m = 2.38.

8. Numbers for a β-Ga₂O₃ vertical Schottky diode

We take the layer normal along a*. The field then has a component along a* alone, and the matching diagonal element of the permittivity enters. The compiled static dielectric constant for this direction is 10.2 (Ga₂O₃, space group 12, RF capacitance, room temperature; listed by Gopalan 2020). The critical field Fc = 5 × 10⁶ V/cm and the mobility μ = 150 cm²/(V s) are assumed. Breakdown voltages, thicknesses, dopings and resistances below are therefore those of the model diode.

Three designs for V = 2000 V:

Non-punch-through
w = 8.00 µm, N = 3.52 × 10¹⁶ cm⁻³, R = 0.945 mΩ cm²

Best uniform layer
w = 6.00 µm, N = 3.13 × 10¹⁶ cm⁻³, R = 0.797 mΩ cm²

Optimum graded layer
w = 6.00 µm, N(0) = 2.35 × 10¹⁶ cm⁻³, R = 0.709 mΩ cm²

The best uniform layer at other ratings:

V = 600 V
w = 1.80 µm, N = 1.04 × 10¹⁷ cm⁻³, R = 0.0718 mΩ cm²

V = 6000 V
w = 18.0 µm, N = 1.04 × 10¹⁶ cm⁻³, R = 7.18 mΩ cm²

The donor dose Nw is 1.88 × 10¹³ cm⁻² in all three uniform punch-through designs.

A given layer can be read the other way round. Take w = 10 µm and N = 10¹⁶ cm⁻³. The crossover doping for this thickness is N* = 2.82 × 10¹⁶ cm⁻³, so the layer is punched through, with η = 0.355. Its breakdown voltage is 4110 V. The thin-layer estimate Fc·w would give 5000 V, and a thick layer of the same doping would reach 7050 V.

9. Where the drift layer stops mattering

Substrate and back contact add a specific resistance Rs. We treat Rs as independent of V, Fc, ε, μ, w and N. It then leaves the optimum thickness and doping unchanged, but it breaks the pure power laws:

Rtot = Rs + 27V²/(8εμFc³).

The two terms are equal at the crossover voltage

Vx = √(8εμFc³Rs/27).

- V well below Vx: Rtot = Rs·(1 + (V/Vx)²). The drift layer is a small correction.
- V well above Vx: Rtot = R·(1 + (Vx/V)²). The V² law returns.

With an assumed Rs = 0.5 mΩ cm², Vx = 1580 V. The 600 V design lies below the crossover and the 2000 V design above it.

At fixed V the same equality sets a crossover for each material parameter. With R the drift resistance at the values used so far, the crossovers are

mobility: μx = μR/Rs
permittivity: εx = εR/Rs
critical field: Fx = Fc·(R/Rs)^(1/3)

Below its crossover value, each parameter acts on a resistance dominated by the drift layer. Above it, Rs is the larger term, and further improvement can remove less than half of the total. For the 2000 V design, μx = 239 cm²/(V s), εx/ε0 = 16.3 (ε0 is the vacuum permittivity) and Fx = 5.84 × 10⁶ V/cm.

10. Summary of the design constants

Non-punch-through: wFc/V = 2, qNV/(εFc²) = 1/2, R/R0 = 4
Best uniform layer: wFc/V = 3/2, qNV/(εFc²) = 4/9, R/R0 = 27/8
Optimum graded layer: wFc/V = 3/2, qN(0)V/(εFc²) = 1/3, R/R0 = 3

Punch-through with uniform doping lowers R by a factor 27/32 relative to the non-punch-through layer. Grading brings the factor to 3/4. The constants hold for one-dimensional fields, full ionisation, constant mobility and a fixed critical field.